# Conserved Noise and the Structure Factor of a Stable Alloy: verification in Python

```python
"""Conserved thermal noise in linearised Cahn-Hilliard dynamics.

Result under test, for composition fluctuations u about a uniform alloy:
  S(k,t) = Seq + (S(k,0) - Seq) exp(-2 R t)
  R = M k^2 (f2 + 2 kappa k^2),   Seq = kT / (f2 + 2 kappa k^2)
S: structure factor, M: mobility, f2: second derivative of the free energy
density, kappa: gradient coefficient in F = integral of f + kappa |grad c|^2.
For f2 > 0, Seq is the Ornstein-Zernike form with xi^2 = 2 kappa / f2.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import circulant, expm
from scipy.optimize import brentq


def equilibrium(k, f2, kappa, kT):
    return kT / (f2 + 2 * kappa * k**2)


def rate(k, f2, kappa, M):
    return M * k**2 * (f2 + 2 * kappa * k**2)


def structure(k, t, start, f2, kappa, M, kT):
    final = equilibrium(k, f2, kappa, kT)
    return final + (start - final) * np.exp(-2 * rate(k, f2, kappa, M) * t)


rng = np.random.default_rng(12345)

# ---- Tests in one dimension with dimensionless model parameters ----
c_test, w_test, kappa_test, M_test = 0.4, 1.6, 1.0, 1.0
f2_test = 1 / (c_test * (1 - c_test)) - 2 * w_test
box = 40.0


def covariance_test(n, kT, start, t, halvings, later_doublings):
    """Real-space covariance at time t and at t * 2**later_doublings."""
    dx = box / n

    def energy(c):
        f = c*np.log(c) + (1-c)*np.log(1-c) + w_test*c*(1-c)
        return dx*f.sum() + kappa_test*((np.roll(c, -1)-c)**2).sum()/dx

    step = 1e-3
    column = np.zeros(n)
    for i in range(n):
        for s_i in (1, -1):
            for s_0 in (1, -1):
                c = np.full(n, c_test)
                c[i] += s_i * step
                c[0] += s_0 * step
                column[i] += s_i * s_0 * energy(c) / (4 * step**2)
    hessian = circulant(column)
    difference = (np.eye(n) - np.roll(np.eye(n), 1, axis=0)) / dx
    minus_laplacian = difference @ difference.T
    drift = M_test * minus_laplacian @ hessian / dx
    noise = 2 * M_test * kT / dx * minus_laplacian
    h = t / 2**halvings
    nodes, weights = np.polynomial.legendre.leggauss(8)
    added = np.zeros((n, n))
    for node, weight in zip(nodes, weights):
        e = expm(-drift * h * (node + 1) / 2)
        added += weight * h / 2 * e @ noise @ e.T
    propagator = expm(-drift * h)
    initial = np.eye(n) * start / dx
    for j in range(halvings + later_doublings + 1):
        if j == halvings:
            at_t = propagator @ initial @ propagator.T + added
        if j == halvings + later_doublings:
            break
        added = added + propagator @ added @ propagator.T
        propagator = propagator @ propagator
    memory = propagator @ initial @ propagator.T
    return dx, hessian, at_t, memory + added, memory


def mode_power(cov, mode, dx):
    n = len(cov)
    wave = np.exp(2j * np.pi * mode * np.arange(n) / n)
    return (wave.conj() @ cov @ wave).real * dx / n


kT_test, start_test, t_test = 1.0, 0.3, 2.0
modes = np.arange(1, 7)
k_modes = 2 * np.pi * modes / box
predicted = structure(k_modes, t_test, start_test, f2_test, kappa_test,
                      M_test, kT_test)
errors = []
for n in (80, 160):
    dx, hessian, cov, late, memory = covariance_test(
        n, kT_test, start_test, t_test, 15, 9)
    found = np.array([mode_power(cov, m, dx) for m in modes])
    errors.append(np.abs(found / predicted - 1))
assert errors[1].max() < 0.01          # remaining grid error is O(dx^2)
grid_ratio = errors[0][-1] / errors[1][-1]
assert 3.5 < grid_ratio < 4.5
late_power = np.array([mode_power(late, m, dx) for m in modes])
oz = equilibrium(k_modes, f2_test, kappa_test, kT_test)
assert np.max(np.abs(late_power / oz - 1)) < 0.01
# Noise-free dynamics loses every nonzero mode; the mean mode is conserved.
assert max(abs(mode_power(memory, m, dx)) for m in modes) < 1e-6
assert abs(mode_power(late, 0, dx) / start_test - 1) < 1e-5
# The noise strength must lead to the Boltzmann covariance.
n = len(late)
project = np.eye(n) - np.ones((n, n)) / n
boltzmann = kT_test * np.linalg.pinv(project @ hessian @ project, rcond=1e-8)
assert np.max(np.abs(project @ late @ project - boltzmann)) < 1e-4

# Nonlinear trajectories driven by random fluxes, from a uniform start.
n_mc, copies, dx_mc, dt, steps, kT_mc = 20, 4000, 1.0, 0.005, 800, 1e-4
c = np.full((copies, n_mc), c_test)
amplitude = np.sqrt(2 * M_test * kT_mc / (dx_mc * dt))
for _ in range(steps):
    lap = (np.roll(c, 1, 1) + np.roll(c, -1, 1) - 2*c) / dx_mc**2
    mu = np.log(c/(1-c)) + w_test*(1-2*c) - 2*kappa_test*lap
    flux = -M_test * (mu - np.roll(mu, 1, 1)) / dx_mc
    flux += amplitude * rng.standard_normal(c.shape)
    c -= dt * (np.roll(flux, -1, 1) - flux) / dx_mc
power = np.mean(np.abs(np.fft.fft(c - c_test, axis=1))**2, axis=0)
power *= dx_mc / n_mc
k_mc = 2 * np.pi * np.array([1, 2]) / (n_mc * dx_mc)
mc_predicted = structure(k_mc, steps * dt, 0.0, f2_test, kappa_test,
                         M_test, kT_mc)
mc_error = np.max(np.abs(power[1:3] / mc_predicted - 1))
assert mc_error < 0.08     # sampling error 1.6 percent plus coarse grid

# ---- Cu-Ni example: rough inputs; units nm, eV, s, K ----
kB = constants.k / constants.e
a, Tc, T, c0 = 0.357, 630.0, 800.0, 0.5
tracer_cm2 = 2e-16
tracer = tracer_cm2 * 1e14
kT = kB * T
omega = a**3 / 4
d = a / np.sqrt(2)
w = 2 * kB * Tc
f2 = (kT / (c0 * (1 - c0)) - 2 * w) / omega
kappa = w * d**2 / (6 * omega)
M = tracer * omega * c0 * (1 - c0) / kT
D = M * f2
xi = np.sqrt(2 * kappa / f2)
laue = omega * c0 * (1 - c0)


def density(x):
    return (kT*(x*np.log(x) + (1-x)*np.log(1-x)) + w*x*(1-x)) / omega


h = 1e-3
f2_numeric = (density(c0+h) - 2*density(c0) + density(c0-h)) / h**2
assert abs(f2_numeric / f2 - 1) < 1e-3

# Gradient coefficient from explicit bond energies of a long wave on fcc.
neighbours = np.array([[x, y, z] for x in (-1, 0, 1) for y in (-1, 0, 1)
                       for z in (-1, 0, 1)
                       if abs(x) + abs(y) + abs(z) == 2]) * a / 2
assert len(neighbours) == 12
planes, wave_size = 200, 0.1
q = 2 * np.pi / (planes * a / 2)
x = np.arange(planes) * a / 2
profile = c0 + wave_size * np.cos(q * x)
bond_energy = 0.0
for v in neighbours:
    other = c0 + wave_size * np.cos(q * (x + v[0]))
    bond_energy += 0.5 * w / 12 * np.mean(
        profile * (1 - other) + other * (1 - profile))
excess = bond_energy - w * np.mean(profile * (1 - profile))
gradient_energy = kappa * omega * np.mean((wave_size*q*np.sin(q*x))**2)
assert abs(excess / gradient_energy - 1) < 1e-3

# Flat starting spectrum of random site occupation.
occupied = rng.random((4000, 512)) < c0
wave = np.exp(-2j * np.pi * np.arange(512) / 8)
random_power = np.mean(np.abs((occupied - c0) @ wave)**2) * omega / 512
assert abs(random_power / laue - 1) < 0.08


# Spatial correlation: transform the Yukawa form back to S.
def correlation(r):
    return kT * np.exp(-r / xi) / (8 * np.pi * kappa * r)


for k in (0.5, 2.0, 6.0):
    value = quad(lambda r: 4*np.pi*r*np.sin(k*r)/k*correlation(r),
                 1e-12, 50*xi, limit=300)[0]
    assert abs(value / equilibrium(k, f2, kappa, kT) - 1) < 1e-6

# ---- Size of neglected effects ----
eta, C11, C12, C44 = 0.025, 190.0, 125.0, 85.0
delta = np.eye(3)
stiff = (C12 * np.einsum('ij,kl->ijkl', delta, delta)
         + C44 * (np.einsum('ik,jl->ijkl', delta, delta)
                  + np.einsum('il,jk->ijkl', delta, delta)))
for i in range(3):
    stiff[i, i, i, i] += C11 - C12 - 2 * C44


def coherency_modulus(direction):
    """Elastic energy / (eta u)^2 after relaxing a plane wave, in GPa."""
    nvec = np.array(direction) / np.linalg.norm(direction)
    stress = np.einsum('ijkl,kl->ij', stiff, delta)
    acoustic = np.einsum('ijkl,j,l->ik', stiff, nvec, nvec)
    pull = stress @ nvec
    return 0.5*(np.trace(stress) - pull @ np.linalg.solve(acoustic, pull))


Y100, Y111 = coherency_modulus([1, 0, 0]), coherency_modulus([1, 1, 1])
assert abs(Y100 - (C11 + C12 - 2*C12**2/C11)) < 1e-9
GPa = 1e9 * 1e-27 / constants.e
strain100, strain111 = (2 * eta**2 * Y * GPa for Y in (Y100, Y111))

coupling = 4 * c0 * (1 - c0) * Tc / T


def lattice_laue(k, direction):
    nvec = np.array(direction) / np.linalg.norm(direction)
    return 1 / (1 - coupling * np.mean(np.cos(k * neighbours @ nvec)))


def sum_rule(mesh):
    cos = np.cos(2 * np.pi * (np.arange(mesh) + 0.5) / mesh)
    cx, cy, cz = np.meshgrid(cos, cos, cos, indexing='ij')
    gamma = (cx*cy + cy*cz + cz*cx) / 3
    mean = np.mean(1 / (1 - coupling * gamma))
    shift = brentq(lambda m: np.mean(1/(m - coupling*gamma)) - 1, 1, 1.5)
    return mean, 1 / (shift - coupling)


mean_coarse, restored_coarse = sum_rule(24)
mean_fine, restored_fine = sum_rule(48)
assert abs(mean_fine - mean_coarse) < 1e-3
assert abs(restored_fine - restored_coarse) < 1e-2

hour = 3600.0
k_t = 1 / np.sqrt(2 * D * hour)
memory_kt = np.exp(-2 * rate(k_t, f2, kappa, M) * hour)
assert abs(memory_kt - np.exp(-1)) < 0.01
k_ready = brentq(lambda k: 2*rate(k, f2, kappa, M)*hour - np.log(100),
                 0.01, 5)
S0eq = equilibrium(0.0, f2, kappa, kT)
heating = 5.0
tau1 = 1 / (2 * rate(1.0, f2, kappa, M))

print(f"Test: largest S(k,t) grid error = {100*errors[1].max():.3f} %")
print(f"Test: error ratio on halving grid = {grid_ratio:.2f}")
print(f"Test: nonlinear trajectory error = {100*mc_error:.2f} %")
print(f"Lattice parameter (rough) = {a:.3f} nm")
print(f"Critical temperature (rough) = {Tc:.0f} K")
print(f"Anneal temperature = {T:.0f} K; atomic fraction = {c0:.2f}")
print(f"Tracer diffusivity (rough) = {tracer_cm2:.1e} cm2/s")
print(f"Thermal energy kT = {kT:.5f} eV")
print(f"Atomic volume = {omega:.6f} nm3")
print(f"Neighbour distance d = {d:.4f} nm")
print(f"Interaction energy w = {w:.5f} eV")
print(f"Second derivative f'' = {f2:.4f} eV/nm3")
print(f"Gradient coefficient kappa = {kappa:.5f} eV/nm")
print(f"Mobility M = {M:.4e} nm5/(eV s)")
print(f"Interdiffusivity D = {D:.5f} nm2/s = {D*1e-14:.3e} cm2/s")
print(f"Thermodynamic factor D/D* = {D/tracer:.4f}")
print(f"Correlation length xi = {xi:.4f} nm; 1/xi = {1/xi:.3f} nm^-1")
print(f"Laue unit = initial S = {laue:.6f} nm3")
print(f"Equilibrium S(k->0) = {S0eq:.6f} nm3 = {S0eq/laue:.3f} Laue")
print(f"Correlation G at r = 0.5 nm = {correlation(0.5):.3e} (no unit)")
k_values = np.array([0.1, 0.3, 1.0, 3.0])
print("Columns below: k = 0.1, 0.3, 1, 3 nm^-1")
print("Relaxation time 1/(2R), s:",
      " ".join(f"{1/(2*rate(k, f2, kappa, M)):.4g}" for k in k_values))
for t in (60.0, 600.0, 3600.0, 36000.0):
    row = structure(k_values, t, laue, f2, kappa, M, kT) / laue
    print(f"S at {t:.0f} s, Laue:", " ".join(f"{s:.3f}" for s in row))
print("S equilibrium, Laue:", " ".join(
    f"{s:.3f}" for s in equilibrium(k_values, f2, kappa, kT)/laue))
quiet = np.exp(-2 * rate(k_values, f2, kappa, M) * 600)
print("S without noise at 600 s, Laue:",
      " ".join(f"{s:.3g}" for s in quiet))
print(f"k_t at 3600 s = {k_t:.4f} nm^-1; wavelength {2*np.pi/k_t:.2f} nm")
print(f"Memory factor at k_t = {memory_kt:.4f}")
print(f"k with 1 % memory at 3600 s = {k_ready:.4f} nm^-1")
print(f"Strain input (rough): eta = {eta:.3f}")
print(f"C11, C12, C44 (rough) = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Y[100], Y[111] = {Y100:.1f}, {Y111:.1f} GPa")
print(f"Strain term / f'': [100] {100*strain100/f2:.1f} %, "
      f"[111] {100*strain111/f2:.1f} %")
print(f"S(k->0) with strain: [100] {kT/(f2+strain100)/laue:.3f}, "
      f"[111] {kT/(f2+strain111)/laue:.3f} Laue")
print(f"At k=1/xi: continuum S = "
      f"{equilibrium(1/xi, f2, kappa, kT)/laue:.3f} Laue")
print(f"At k=1/xi: lattice S [100] {lattice_laue(1/xi, [1,0,0]):.3f}, "
      f"[111] {lattice_laue(1/xi, [1,1,1]):.3f} Laue")
print(f"Lattice zone mean of S = {mean_fine:.4f} Laue (sum rule: 1)")
print(f"S(k->0), sum rule restored = {restored_fine:.3f} Laue")
print(f"Mesh 24 to 48 shifts: mean {abs(mean_fine-mean_coarse):.1e}, "
      f"S(0) {abs(restored_fine-restored_coarse):.1e} Laue")
print(f"Heating time = {heating:.0f} s; over 1/(2R) at k=1 nm^-1: "
      f"{heating/tau1:.4f}")
print("finished without a failed check")
```

Printed output:

```
Test: largest S(k,t) grid error = 0.299 %
Test: error ratio on halving grid = 4.02
Test: nonlinear trajectory error = 1.17 %
Lattice parameter (rough) = 0.357 nm
Critical temperature (rough) = 630 K
Anneal temperature = 800 K; atomic fraction = 0.50
Tracer diffusivity (rough) = 2.0e-16 cm2/s
Thermal energy kT = 0.06894 eV
Atomic volume = 0.011375 nm3
Neighbour distance d = 0.2524 nm
Interaction energy w = 0.10858 eV
Second derivative f'' = 5.1515 eV/nm3
Gradient coefficient kappa = 0.10138 eV/nm
Mobility M = 8.2500e-04 nm5/(eV s)
Interdiffusivity D = 0.00425 nm2/s = 4.250e-17 cm2/s
Thermodynamic factor D/D* = 0.2125
Correlation length xi = 0.1984 nm; 1/xi = 5.041 nm^-1
Laue unit = initial S = 0.002844 nm3
Equilibrium S(k->0) = 0.013382 nm3 = 4.706 Laue
Correlation G at r = 0.5 nm = 4.353e-03 (no unit)
Columns below: k = 0.1, 0.3, 1, 3 nm^-1
Relaxation time 1/(2R), s: 1.176e+04 1303 113.2 9.653
S at 60 s, Laue: 1.019 1.166 2.451 3.470
S at 600 s, Laue: 1.184 2.362 4.510 3.475
S at 3600 s, Laue: 1.977 4.457 4.528 3.475
S at 36000 s, Laue: 4.531 4.689 4.528 3.475
S equilibrium, Laue: 4.704 4.689 4.528 3.475
S without noise at 600 s, Laue: 0.95 0.631 0.00499 1.01e-27
k_t at 3600 s = 0.1808 nm^-1; wavelength 34.76 nm
Memory factor at k_t = 0.3674
k with 1 % memory at 3600 s = 0.3868 nm^-1
Strain input (rough): eta = 0.025
C11, C12, C44 (rough) = 190, 125, 85 GPa
Y[100], Y[111] = 150.5, 287.7 GPa
Strain term / f'': [100] 22.8 %, [111] 43.6 %
S(k->0) with strain: [100] 3.832, [111] 3.278 Laue
At k=1/xi: continuum S = 2.353 Laue
At k=1/xi: lattice S [100] 2.433, [111] 2.460 Laue
Lattice zone mean of S = 1.0904 Laue (sum rule: 1)
S(k->0), sum rule restored = 3.505 Laue
Mesh 24 to 48 shifts: mean 1.0e-10, S(0) 4.9e-11 Laue
Heating time = 5 s; over 1/(2R) at k=1 nm^-1: 0.0442
finished without a failed check
```
